# Rashba-coupled graphene under a metal contact: four bands and a gapless touching: verification in Python

```python
"""
Graphene with contact-induced Rashba coupling: four bands and their touching.

Result under test, near a zone corner (valley = +1 or -1):
  H = hv (valley sigma_x kx + sigma_y ky)
      + (lam/2) (valley sigma_x s_y - sigma_y s_x)
has the energies  +-[ sqrt(eps^2 + lam^2/4) +- |lam|/2 ],  eps = hv |k|.
The inner two touch at k = 0 as +-eps^2/|lam|, with no gap.
On the nearest-neighbour lattice the touching becomes, on a tiny scale, four
linear cones, still with no gap.

Symbols: sigma = sublattice (A, B), s = spin, hv = hbar*velocity (eV nm),
lam = Rashba energy (eV), bond = carbon-carbon distance (nm), k in 1/nm.
Basis order: A up, A down, B up, B down.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import fsolve, minimize_scalar

# ---------- inputs (round model parameters) ----------
velocity = 1.0e6            # m/s
lam = 0.100                 # eV
bond = 0.142                # nm
fermi = 0.120               # eV, distance of Fermi level from the touching
lifetime = 20e-15           # s
stagger, exchange, intrinsic = 0.010, 0.005, 0.001   # eV
temperature = 300.0         # K
hv = const.hbar * velocity / const.e * 1e9           # eV nm

one = np.eye(2, dtype=complex)
px = np.array([[0, 1], [1, 0]], dtype=complex)
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1.0 + 0j, -1.0])


def continuum(kx, ky, rashba=lam, valley=1):
    """4x4 Hamiltonian; kx and ky may be arrays."""
    kx = np.asarray(kx, dtype=float)[..., None, None]
    ky = np.asarray(ky, dtype=float)[..., None, None]
    kinetic = hv * (valley * kx * np.kron(px, one) + ky * np.kron(py, one))
    return kinetic + rashba / 2 * (valley * np.kron(px, py) - np.kron(py, px))


def singular_pair(k, rashba=lam):
    """Derived formula for the two non-negative energies."""
    root = np.sqrt((hv * k) ** 2 + rashba ** 2 / 4)
    return root - abs(rashba) / 2, root + abs(rashba) / 2


def band_formula(k, rashba=lam):
    low, high = singular_pair(k, rashba)
    return np.array([-high, -low, low, high])


# ---------- lattice model built from its bonds ----------
hop = 2 * hv / (3 * bond)
rashba_hop = lam / 3
directions = np.array([[0, 1], [np.sqrt(3) / 2, -0.5], [-np.sqrt(3) / 2, -0.5]])
corner = np.array([4 * np.pi / (3 * np.sqrt(3) * bond), 0.0])


def lattice_block(qx, qy, valley=1):
    """Block joining sublattice A to B at momentum valley*corner + q."""
    momentum = valley * corner + np.array([qx, qy])
    block = np.zeros((2, 2), dtype=complex)
    for d in directions:
        bond_matrix = -hop * one + 1j * rashba_hop * (px * d[1] - py * d[0])
        block += np.exp(1j * bond * (momentum @ d)) * bond_matrix
    return block


def lattice_hamiltonian(qx, qy, valley=1):
    block = lattice_block(qx, qy, valley)
    zero = np.zeros((2, 2))
    return np.block([[zero, block], [block.conj().T, zero]])


# Test: the lattice yields the continuum model at both corners.
for valley in (1, -1):
    assert np.allclose(lattice_hamiltonian(0, 0, valley),
                       continuum(0, 0, valley=valley), atol=1e-13)
    step = 1e-4
    for axis in np.eye(2):
        plus, minus = axis * step, -axis * step
        slope = (lattice_block(*plus, valley)
                 - lattice_block(*minus, valley)) / (2 * step)
        spin_even = np.trace(slope) / 2
        expected = hv * (valley * axis[0] - 1j * axis[1])
        assert abs(spin_even - expected) < 1e-8
        if valley == 1:
            raising = (px + 1j * py) / 2
            extra = 1j * lam * bond / 2 * (axis[0] + 1j * axis[1]) * raising
            assert np.allclose(slope - spin_even * one, extra, atol=1e-8)
assert np.allclose(np.linalg.eigvalsh(lattice_hamiltonian(0.11, 0.07, 1)),
                   np.linalg.eigvalsh(lattice_hamiltonian(-0.11, -0.07, -1)),
                   atol=1e-12)

# Test: four bands, determinant, both valleys and both signs of coupling.
rng = np.random.default_rng(4)
for _ in range(200):
    kx, ky = rng.uniform(-0.5, 0.5, 2)
    k = np.hypot(kx, ky)
    for valley in (1, -1):
        for rashba in (lam, -0.37 * lam):
            matrix = continuum(kx, ky, rashba, valley)
            assert np.allclose(np.linalg.eigvalsh(matrix),
                               band_formula(k, rashba), atol=1e-12)
            assert abs(np.linalg.det(matrix) - (hv * k) ** 4) < 1e-12
corner_levels = np.linalg.eigvalsh(continuum(0, 0))
assert np.allclose(corner_levels, [-lam, 0, 0, lam], atol=1e-14)
assert np.allclose(continuum(0, 0)[:, [0, 3]], 0, atol=1e-15)

# Test: quadratic law and mass from diagonalization.
k_small = 1e-3 * lam / hv
inner = [np.linalg.eigvalsh(continuum(f * k_small, 0))[2] for f in (1, 2)]
exponent = np.log2(inner[1] / inner[0])
mass = (const.hbar * k_small * 1e9) ** 2 / (2 * inner[0] * const.e)
mass_formula = lam * const.e / (2 * velocity ** 2)
assert abs(exponent - 2) < 1e-5
assert abs(mass / mass_formula - 1) < 1e-5
for k in (0.03, 0.06, 0.15):
    energy = np.linalg.eigvalsh(continuum(0, k))[2]
    assert abs((hv * k) ** 2 / lam / energy - 1 - energy / lam) < 1e-10


# Test: carrier density by counting states on a momentum mesh.
def density_formula(energy):
    if energy < lam:
        return (energy ** 2 + lam * energy) / (2 * np.pi * hv ** 2)
    return energy ** 2 / (np.pi * hv ** 2)


def counted_density(energy, points=240):
    edge = 1.1 * np.sqrt(energy ** 2 + lam * energy) / hv
    width = 2 * edge / points
    axis = -edge + width * (np.arange(points) + 0.5)
    kx, ky = np.meshgrid(axis, axis)
    count = 0
    for valley in (1, -1):
        levels = np.linalg.eigvalsh(continuum(kx, ky, valley=valley))
        count += np.sum(levels[..., 2:] < energy)
    return count * width ** 2 / (2 * np.pi) ** 2


for energy in (0.05, fermi):
    assert abs(counted_density(energy) / density_formula(energy) - 1) < 0.01
dos_touch = lam / (2 * np.pi * hv ** 2)
small_energy = 0.001
# The 3 percent covers mesh error and the 1 percent rise of n/E at 1 meV.
assert abs(counted_density(small_energy) / small_energy / dos_touch - 1) < 0.03

# Test: Fermi wavevectors of the two bands that cross the Fermi level.
k_outer = np.sqrt(fermi ** 2 + lam * fermi) / hv
k_inner = np.sqrt(fermi ** 2 - lam * fermi) / hv
assert abs(np.linalg.eigvalsh(continuum(k_outer, 0))[2] - fermi) < 1e-12
assert abs(np.linalg.eigvalsh(continuum(k_inner, 0))[3] - fermi) < 1e-12

# Test: satellite cones of the lattice, found from its own determinant.
satellite_formula = lam ** 2 * bond / (2 * hv ** 2)
det_scale = (hv * satellite_formula) ** 2


def scaled_determinant(point):
    value = np.linalg.det(lattice_block(*(np.array(point) * satellite_formula)))
    value /= det_scale
    return [value.real, value.imag]


satellites = []
for angle in (np.pi, np.pi / 3, -np.pi / 3):
    start = 1.4 * np.array([np.cos(angle + 0.1), np.sin(angle + 0.1)])
    root = fsolve(scaled_determinant, start, xtol=1e-10)
    assert np.hypot(*scaled_determinant(root)) < 1e-6
    assert np.hypot(root[0] - np.cos(angle), root[1] - np.sin(angle)) < 0.01
    satellites.append(root)
satellite_k = np.hypot(*satellites[0]) * satellite_formula
satellite_levels = np.linalg.eigvalsh(
    lattice_hamiltonian(*(satellites[0] * satellite_formula)))
satellite_gap = satellite_levels[2] - satellite_levels[1]
assert satellite_gap < 1e-11


def lattice_inner_energy(fraction):
    block = lattice_block(-fraction * satellite_formula, 0)
    return np.linalg.svd(block, compute_uv=False)[1]


peak = minimize_scalar(lambda f: -1e6 * lattice_inner_energy(f),
                       bounds=(0.05, 0.95), method="bounded")
barrier = -peak.fun * 1e-6
barrier_formula = lam ** 3 * bond ** 2 / (16 * hv ** 2)
assert abs(barrier / barrier_formula - 1) < 0.01


def winding(centre, radius):
    angles = np.linspace(0, 2 * np.pi, 721)
    phases = []
    for angle in angles:
        point = np.array(centre) + radius * np.array([np.cos(angle),
                                                      np.sin(angle)])
        real, imag = scaled_determinant(point)
        phases.append(np.arctan2(imag, real))
    phases = np.unwrap(phases)
    return int(round((phases[-1] - phases[0]) / (2 * np.pi)))


wind_corner = winding([0, 0], 0.2)
wind_satellites = [winding(point, 0.2) for point in satellites]
wind_total = winding([0, 0], 10.0)
assert wind_corner == 1 and wind_satellites == [-1, -1, -1]
assert wind_total == -2 == wind_corner + sum(wind_satellites)

# Size of lattice warping at the larger Fermi wavevector.
warping = max(abs(np.linalg.eigvalsh(lattice_hamiltonian(
    k_outer * np.cos(a), k_outer * np.sin(a)))[2] - fermi)
    for a in np.linspace(0, 2 * np.pi, 121))
assert warping < 0.05 * fermi

# Test: extra contact terms that do or do not open a gap.
stagger_matrix = stagger * np.kron(pz, one)
exchange_matrix = exchange * np.kron(one, pz)
intrinsic_matrix = np.kron(pz, pz)
scan = np.linspace(0, 0.4, 4001)
scan_h = continuum(scan, 0 * scan)
levels = np.linalg.eigvalsh(scan_h + stagger_matrix)
low, high = singular_pair(scan)
assert np.allclose(levels[:, 2], np.sqrt(stagger ** 2 + low ** 2), atol=1e-12)
assert np.allclose(levels[:, 3], np.sqrt(stagger ** 2 + high ** 2), atol=1e-12)
stagger_gap = np.min(levels[:, 2]) - np.max(levels[:, 1])
assert abs(stagger_gap - 2 * stagger) < 1e-12
levels = np.linalg.eigvalsh(scan_h + exchange_matrix)
exchange_split = levels[0, 2] - levels[0, 1]
exchange_gap = np.min(levels[:, 2]) - np.max(levels[:, 1])
assert abs(exchange_split - 2 * exchange) < 1e-12 and exchange_gap > 0
shifted = np.linalg.eigvalsh(continuum(0, 0) + intrinsic * intrinsic_matrix)
assert np.allclose(shifted[1:3], intrinsic, atol=1e-13)
strong = np.linalg.eigvalsh(continuum(0, 0) + 0.6 * lam * intrinsic_matrix)
assert strong[2] - strong[1] > 0.1 * lam
weak = np.linalg.eigvalsh(continuum(0, 0) + 0.4 * lam * intrinsic_matrix)
assert abs(weak[2] - weak[1]) < 1e-13

# ---------- printed results ----------
thermal = const.k * temperature / const.e
broadening = const.hbar / lifetime / const.e
print(f"Velocity: {velocity:.2e} m/s")
print(f"hbar*velocity: {hv:.4f} eV nm")
print(f"Rashba energy lambda: {lam*1e3:.1f} meV")
print(f"Bond length: {bond:.3f} nm")
print(f"Hopping t implied by velocity: {hop:.3f} eV")
print(f"Rashba hopping t_R: {rashba_hop*1e3:.2f} meV")
print("Bands from diagonalization, k in 1/nm, energies in meV:")
for k in (0.0, 0.02, 0.05, 0.10, 0.20):
    values = np.linalg.eigvalsh(continuum(k, 0)) * 1e3
    values = np.where(abs(values) < 1e-9, 0.0, values)
    print(f"  k={k:.2f}: " + " ".join(f"{v:9.3f}" for v in values))
print(f"Exponent of inner band at small k, linear model: {exponent:.5f}")
print(f"Curvature (hbar v)^2/lambda: {hv**2/lam:.3f} eV nm^2")
print(f"Mass at touching, linear model: {mass/const.m_e:.5f} electron masses")
print(f"Energy where parabola is 10% too high, linear model: {0.1*lam*1e3:.1f} meV")
print(f"Density of states at touching, linear model: {dos_touch*1e14:.3e} /(eV cm^2)")
print(f"Density when outer band starts: {density_formula(lam)*1e14:.3e} /cm^2")
print(f"Fermi level from touching: {fermi*1e3:.1f} meV")
print(f"Carrier density there: {density_formula(fermi)*1e14:.3e} /cm^2")
print(f"Same, counted on mesh: {counted_density(fermi)*1e14:.3e} /cm^2")
print(f"Fermi wavevector, inner-energy band: {k_outer:.4f} 1/nm")
print(f"Fermi wavevector, outer-energy band: {k_inner:.4f} 1/nm")
print(f"Satellite distance, lattice: {satellite_k:.4e} 1/nm")
print(f"Satellite distance, formula: {satellite_formula:.4e} 1/nm")
print(f"Peak energy corner to satellite, lattice: {barrier*1e6:.3f} micro-eV")
print(f"Peak energy, formula: {barrier_formula*1e6:.3f} micro-eV")
print(f"Winding at corner: {wind_corner}")
print(f"Winding at each satellite: {wind_satellites}")
print(f"Winding around all four: {wind_total}")
print(f"Largest lattice shift at Fermi wavevector: {warping*1e3:.2f} meV")
print(f"Thermal energy at {temperature:.0f} K: {thermal*1e3:.2f} meV")
print(f"Assumed lifetime: {lifetime*1e15:.0f} fs")
print(f"Level broadening hbar/lifetime: {broadening*1e3:.1f} meV")
print(f"Assumed sublattice term: {stagger*1e3:.1f} meV")
print(f"Gap from sublattice term: {stagger_gap*1e3:.2f} meV")
print(f"Assumed exchange term, normal to sheet: {exchange*1e3:.1f} meV")
print(f"Exchange splitting at corner: {exchange_split*1e3:.2f} meV")
print(f"Smallest exchange gap in linear-model scan: {exchange_gap*1e3:.2f} meV")
print(f"Assumed intrinsic term: {intrinsic*1e3:.1f} meV")
print(f"Touching energy with intrinsic term: {shifted[1]*1e3:.2f} meV")
print("all tests passed")
```

It prints:

```
Velocity: 1.00e+06 m/s
hbar*velocity: 0.6582 eV nm
Rashba energy lambda: 100.0 meV
Bond length: 0.142 nm
Hopping t implied by velocity: 3.090 eV
Rashba hopping t_R: 33.33 meV
Bands from diagonalization, k in 1/nm, energies in meV:
  k=0.00:  -100.000     0.000     0.000   100.000
  k=0.02:  -101.704    -1.704     1.704   101.704
  k=0.05:  -109.859    -9.859     9.859   109.859
  k=0.10:  -132.659   -32.659    32.659   132.659
  k=0.20:  -190.818   -90.818    90.818   190.818
Exponent of inner band at small k, linear model: 2.00000
Curvature (hbar v)^2/lambda: 4.332 eV nm^2
Mass at touching, linear model: 0.00879 electron masses
Energy where parabola is 10% too high, linear model: 10.0 meV
Density of states at touching, linear model: 3.674e+12 /(eV cm^2)
Density when outer band starts: 7.347e+11 /cm^2
Fermi level from touching: 120.0 meV
Carrier density there: 1.058e+12 /cm^2
Same, counted on mesh: 1.058e+12 /cm^2
Fermi wavevector, inner-energy band: 0.2469 1/nm
Fermi wavevector, outer-energy band: 0.0744 1/nm
Satellite distance, lattice: 1.6385e-03 1/nm
Satellite distance, formula: 1.6388e-03 1/nm
Peak energy corner to satellite, lattice: 2.908 micro-eV
Peak energy, formula: 2.909 micro-eV
Winding at corner: 1
Winding at each satellite: [-1, -1, -1]
Winding around all four: -2
Largest lattice shift at Fermi wavevector: 0.23 meV
Thermal energy at 300 K: 25.85 meV
Assumed lifetime: 20 fs
Level broadening hbar/lifetime: 32.9 meV
Assumed sublattice term: 10.0 meV
Gap from sublattice term: 20.00 meV
Assumed exchange term, normal to sheet: 5.0 meV
Exchange splitting at corner: 10.00 meV
Smallest exchange gap in linear-model scan: 9.95 meV
Assumed intrinsic term: 1.0 meV
Touching energy with intrinsic term: 1.00 meV
all tests passed
```
